The collinear mean-field Hubbard iteration feeds the site densities of one spin to the other as a potential, fills the lowest orbitals, and mixes a fraction $\alpha$ of the new densities into the old, $0<\alpha\le1$. Near a solution with a gap between filled and empty levels, the largest factor by which a small density error is multiplied per step, asymptotically over many steps, is

$$
q(\alpha)=1-\alpha(1-\rho),\qquad \rho=U\sqrt{\lambda_{\max}(\Pi_\uparrow\Pi_\downarrow)} ,
$$

where $U$ is the on-site repulsion, $\Pi_\sigma$ the static density response of spin $\sigma$ (defined below) and $\lambda_{\max}$ the largest eigenvalue. The solution attracts all nearby densities if $\rho<1$. The same inequality holds exactly when the mean-field energy curves upward along every real, spin-conserving rotation between filled and empty orbitals, which makes the solution a strict local minimum under such rotations. Linear mixing therefore cannot stabilise a saddle point of these rotations (a seed can rest on one only if it has no component along the unstable mode, for instance by symmetry), and it cannot tell a metastable minimum from the lowest one; that choice lies in the seed. What sufficiently strong damping can do is break two-cycles of the undamped iteration.

## Two sites by hand

Take two sites with hopping $t>0$, one electron of each spin, and

$$
H=-t\sum_\sigma(c^\dagger_{1\sigma}c_{2\sigma}+c^\dagger_{2\sigma}c_{1\sigma})+U\sum_i n_{i\uparrow}n_{i\downarrow},\qquad U>0 .
$$

Write the densities as $n_{1\sigma}=\tfrac12(1+x_\sigma)$ and $n_{2\sigma}=\tfrac12(1-x_\sigma)$. A spin-$\sigma$ electron feels $Un_{i,-\sigma}$ on site $i$. Apart from the constant $U/2$, its matrix is

$$
\begin{pmatrix} d&-t\\-t&-d\end{pmatrix},\qquad d=\tfrac12Ux_{-\sigma}.
$$

The lowest eigenvector has density difference $n_1-n_2=-d/\sqrt{d^2+t^2}$; the minus sign says that the electron avoids the site occupied by the other spin. One undamped step is thus

$$
x_\sigma^{\rm out}=-g(x_{-\sigma}),\qquad g(x)=\frac{Ux}{\sqrt{4t^2+U^2x^2}} .
$$

At a solution $x_\uparrow=-g(x_\downarrow)$ and $x_\downarrow=-g(x_\uparrow)$. Since $g$ is odd, $x_\uparrow=g(g(x_\uparrow))$. Since $g$ increases, this requires $x_\uparrow=g(x_\uparrow)$: if $g(x)>x$, then $g(g(x))>g(x)>x$, and likewise with the signs reversed. Hence $x_\downarrow=-x_\uparrow$, and either $x_\uparrow=0$ or $4t^2+U^2x_\uparrow^2=U^2$, that is

$$
x_\uparrow=\pm\sqrt{1-4t^2/U^2}\qquad(U>2t).
$$

Now perturb a solution by $\delta_\sigma$. With $\rho=g'(x)$, a mixed step gives $\delta_\sigma\to(1-\alpha)\delta_\sigma-\alpha\rho\,\delta_{-\sigma}$. A spin error, $\delta_\uparrow=-\delta_\downarrow$, is multiplied by $1-\alpha+\alpha\rho$; a charge error, $\delta_\uparrow=\delta_\downarrow$, by $1-\alpha-\alpha\rho$. The slope is $g'(x)=4t^2U/(4t^2+U^2x^2)^{3/2}$, so

$$
\rho_{\rm restricted}=\frac{U}{2t},\qquad \rho_{\rm magnetic}=\frac{4t^2}{U^2}.
$$

Above $U=2t$ the nonmagnetic solution repels spin errors for every $\alpha$, while the magnetic ones attract.

The energy agrees. Each spin has kinetic energy $-t\sqrt{1-x_\sigma^2}$, and the repulsion is $\tfrac U4[(1+x_\uparrow)(1+x_\downarrow)+(1-x_\uparrow)(1-x_\downarrow)]=\tfrac U2(1+x_\uparrow x_\downarrow)$. To second order around zero,

$$
E=-2t+\tfrac U2+\tfrac t2(x_\uparrow^2+x_\downarrow^2)+\tfrac U2x_\uparrow x_\downarrow .
$$

Along $x_\uparrow=-x_\downarrow=x$ the quadratic part is $(t-U/2)x^2$, which turns negative at $U=2t$.

**A two-cycle.** Let $x_*$ be the positive magnetic value and start from the charge wave $x_\uparrow=x_\downarrow=x_*$. With $\alpha=1$ both values become $-x_*$, then $x_*$ again, for ever. With damping and equal spins, the map is $x\to(1-\alpha)x-\alpha g(x)$, and a cycle $x\to-x$ needs $(2-\alpha)x=\alpha g(x)$. Because $g(x)<Ux/2t$ for $x>0$, no such cycle exists if $\alpha(1+U/2t)\le2$. Weaker damping need not help: at $U=6t$ and $\alpha=0.7$ the condition gives $x=0.423$, and this cycle survives a small spin difference in the seed. The damped run then needs some spin difference in the seed, since equal spin densities stay equal and can never reach a magnetic solution.

**What the broken symmetry means.** At the magnetic solution $1-x^2=4t^2/U^2$, so $E=-4t^2/U+2t^2/U=-2t^2/U$. The exact singlet lives in the space of one covalent and one ionic state, with matrix $\begin{pmatrix}0&-2t\\-2t&U\end{pmatrix}$ and lowest energy $\tfrac12(U-\sqrt{U^2+16t^2})$, which tends to $-4t^2/U$ at large $U$. Mean field recovers half of that. The exact singlet has no site moment at all: the moments are a feature of the single determinant, standing in for a correlation.

## The general algorithm

Let $T$ be the real hopping matrix of a carbon network, with $-t$ on each bond, and fix $N_\uparrow$ and $N_\downarrow$. For a determinant with density matrices $P_\sigma$ and densities $n_{i\sigma}=(P_\sigma)_{ii}$, the expectation value of $H$ is

$$
E=\sum_\sigma{\rm tr}(P_\sigma T)+U\sum_i n_{i\uparrow}n_{i\downarrow},
$$

since opposite spins are uncorrelated in a collinear determinant. It is an upper bound to the exact energy in the same sector. A change $\delta P_\sigma$ gives, with no remainder because $E$ is bilinear,

$$
\delta E=\sum_\sigma{\rm tr}(F_\sigma\,\delta P_\sigma)+U\sum_i\delta n_{i\uparrow}\delta n_{i\downarrow},\qquad F_\sigma=T+U\,{\rm diag}(n_{-\sigma}). \tag{1}
$$

The first-order term vanishes when $F_\sigma$ does not couple filled to empty orbitals. Hence the algorithm:

1. Choose seed densities $n_\uparrow,n_\downarrow$.
2. Diagonalise $F_\uparrow$ and $F_\downarrow$, fill the $N_\sigma$ lowest levels, and form $n^{\rm out}_\sigma$.
3. Stop if $\|n^{\rm out}-n\|$ is below the tolerance; otherwise replace $n$ by $n+\alpha(n^{\rm out}-n)$ and return to 2.
4. Compute $E$ and $\rho$, repeat from other seeds, and keep the lowest energy.

If the highest filled and lowest empty levels coincide, step 2 is ambiguous and the analysis below does not apply.

## Why $\rho$ decides

**Response.** Let $a$ label filled and $r$ empty orbitals of $F_\sigma$. A small potential $v$ mixes into $\phi_a$ the amount $-\langle r|v|a\rangle/(\varepsilon_r-\varepsilon_a)$ of $\phi_r$; mixing among filled orbitals leaves the density unchanged. Hence $\delta n_\sigma=-\Pi_\sigma v$ with

$$
\Pi_{\sigma,ij}=2\sum_{ar}\frac{\phi_a(i)\phi_r(i)\phi_a(j)\phi_r(j)}{\varepsilon_r-\varepsilon_a}.
$$

Here $v=U\delta n_{-\sigma}$, so the undamped map has the Jacobian

$$
J=-U\begin{pmatrix}0&\Pi_\uparrow\\\Pi_\downarrow&0\end{pmatrix},\qquad J^2=U^2\begin{pmatrix}\Pi_\uparrow\Pi_\downarrow&0\\0&\Pi_\downarrow\Pi_\uparrow\end{pmatrix}.
$$

The product of two positive semidefinite matrices has real, nonnegative eigenvalues, so the eigenvalues $\mu$ of $J$ are real. If $(u,w)$ belongs to $\mu$, then $(u,-w)$ belongs to $-\mu$. They therefore lie between $-\rho$ and $\rho$, and both ends occur.

**Mixing** turns $\mu$ into $1-\alpha+\alpha\mu$. For $0<\alpha\le1$ the largest magnitude is at $\mu=\rho$, which gives $q(\alpha)$. When $\rho<1$, $q$ falls as $\alpha$ rises and equals $\rho$ at $\alpha=1$. For $\alpha>1$ the lower end has magnitude $\alpha(1+\rho)-1>\rho$. Close to a minimum, no damping is thus the fastest linear mixing; damping serves the path that leads there.

**Energy.** Rotate $\phi_a$ towards $\phi_r$ by small amplitudes $x_{ra}$. Weight $x_{ra}^2$ moves from $a$ to $r$ at cost $\varepsilon_r-\varepsilon_a$, and $\delta n_i=2\sum_{ar}x_{ra}\phi_a(i)\phi_r(i)$ to first order. Put $y_{ra}=\sqrt{\varepsilon_r-\varepsilon_a}\,x_{ra}$ and

$$
A_{i,ra}=\frac{\sqrt2\,\phi_a(i)\phi_r(i)}{\sqrt{\varepsilon_r-\varepsilon_a}},\qquad \delta n=\sqrt2\,Ay,\qquad AA^{T}=\Pi .
$$

Equation (1) then gives, to second order,

$$
\delta E=|y_\uparrow|^2+|y_\downarrow|^2+2U\,y_\uparrow^{T}A_\uparrow^{T}A_\downarrow y_\downarrow .
$$

If $s$ is the largest singular value of $A_\uparrow^TA_\downarrow$, the last term can be as low as $-2Us|y_\uparrow||y_\downarrow|$, so the form is positive definite exactly when $Us<1$. The nonzero eigenvalues of $A_\uparrow^TA_\downarrow A_\downarrow^TA_\uparrow$ are those of $\Pi_\uparrow\Pi_\downarrow$, so $Us=\rho$. Rotations that tilt spins out of the common axis are not covered.

**Stopping.** An error $\delta$ in a mode $\mu$ leaves a residual $(\mu-1)\delta$. In the slowest mode, $\mu=\rho$, the true error is $1/(1-\rho)$ times the residual. Near $\rho=1$ this factor is large, so a small residual alone is weak evidence.

## The nonmagnetic solution and its instability

On a bipartite network let $\eta_i=\pm1$ mark the sublattice. Since $T$ links opposite sublattices, $\eta\phi$ has energy $-\varepsilon$ if $\phi$ has energy $\varepsilon$. At half filling without zero-energy orbitals, filled and empty orbitals then contribute equally to every site, and $n_{i\sigma}=\tfrac12$ solves the equations for any $U$. Its orbitals are those of $T$, both spins have the same $\Pi$, and $\rho=U\lambda_{\max}(\Pi)$. It becomes a saddle at $U_c=1/\lambda_{\max}(\Pi)$.

For benzene, symmetry makes $\eta$ an eigenvector of $\Pi$. Only the pairs $r=\eta a$ contribute, with denominators $2|\varepsilon_a|$, so the eigenvalue is $\frac1N\sum_a1/|\varepsilon_a|$. The filled energies $-2t,-t,-t$ give $2.5/(6t)$, hence $U=2.4t$. The computed $\rho=0.958$ at $2.3t$ and $1.042$ at $2.5t$ are $2.3/2.4$ and $2.5/2.4$, which confirms that this is the leading mode. The lowest eigenvalue of a finite-difference energy Hessian changes sign between the two, from $0.185t$ to $-0.186t$.

## The exact reference

"Exact" here refers to this Hamiltonian, which omits longer-range repulsion, farther hopping and all other electrons of the molecule. The state is stored as a matrix $\Psi$ over up and down configurations, and

$$
H\Psi=K_\uparrow\Psi+\Psi K_\downarrow^T+UD\circ\Psi ,
$$

where $K_\sigma$ is the hopping with its fermion signs, $D$ counts doubly occupied sites and $\circ$ multiplies elementwise. To build $K_\sigma$, list the occupied sites in increasing order; removing the entry with $p$ entries before it and inserting one with $q$ before it gives the sign $(-1)^{p+q}$. A Lanczos recursion yields the lowest state. Phenalenyl, with 13 sites, needs $1716^2\approx2.9$ million amplitudes. Its recursion starts from the mean-field determinant; a small residual then certifies an eigenstate, but not that a state of another spatial symmetry (or, if the start has definite total spin, of another spin) lies no lower.

The charge gap is $E(N+1)+E(N-1)-2E(N)$. One charged calculation suffices. The replacement $c_{i\sigma}\to\eta_ic_{i\sigma}^\dagger$ leaves the hopping unchanged, because the sign $\eta_i\eta_j=-1$ cancels the sign from reordering. It turns $U\sum_in_{i\uparrow}n_{i\downarrow}$ into itself plus $U(N_s-N)$, where $N_s$ is the number of sites. Taking $N=N_s-1$ gives $E(N_s+1)=E(N_s-1)+U$, so the gap at half filling is $2E(N_s+1)-U-2E(N_s)$. Determinants map to determinants, so this also holds for the lowest mean-field energies.

Mean field offers a second gap, between orbital levels. Adding an electron to an empty orbital with the others frozen changes $E$ by $\varepsilon_r$, by equation (1) with only one spin altered. Relaxation can only lower the result, so $E(N+1)\le E(N)+\varepsilon_r$ and likewise $E(N-1)\le E(N)-\varepsilon_a$. The gap from energy differences therefore cannot exceed the orbital gap, provided the charged runs find their lowest solutions.

## Naphthalene: a false transition

For the 10 sites of naphthalene $U_c=2.20t$. A weak staggered seed dies out at $0.95U_c$ and grows to a largest moment $m_i=n_{i\uparrow}-n_{i\downarrow}$ of 0.25 at $1.05U_c$ (moments are in Bohr magnetons, with $g=2$).

At $U=3t$ the zero-spin seed stays at $E=-6.183t$ with $\rho=3/2.202=1.36$, a saddle. The magnetic solution has $E=-6.508t$ and $\rho=0.62$. The exact energy is $-7.692t$, and the exact moments vanish, whereas mean field shows moments up to 0.59.

A comparison that does not vanish in the singlet uses the $z$ component $M=\sum_i\eta_i(n_{i\uparrow}-n_{i\downarrow})$ and the rms value $\sqrt{\langle M^2\rangle}/N_s$. For the nonmagnetic determinant each spin contributes ${\rm tr}[\eta P\eta(1-P)]$ to $\langle M^2\rangle$. The pairing of orbitals gives $\eta P\eta=1-P$, so this is ${\rm tr}(1-P)=N_s/2$. The rms value is then $1/\sqrt{N_s}=0.316$ without any interaction effect. At $U=1.2t$ the exact value is 0.358, so mean field is too low; at $U=3t$ it gives 0.61 against 0.44. That excess comes from singling out the $z$ axis: the singlet has equal $\langle M^2\rangle$ along all three axes, while the determinant orders along $z$ only. Its transverse component $M_x=\sum_i\eta_i(c^\dagger_{i\uparrow}c_{i\downarrow}+c^\dagger_{i\downarrow}c_{i\uparrow})$ has zero mean and $\langle M_x^2\rangle={\rm tr}[\eta P_\downarrow\eta(1-P_\uparrow)]+{\rm tr}[\eta P_\uparrow\eta(1-P_\downarrow)]$. With $n_{i\uparrow}+n_{i\downarrow}=1$ one has $\eta(F_\downarrow-U/2)\eta=-(F_\uparrow-U/2)$, so $\eta P_\downarrow\eta=1-P_\uparrow$ and $\langle M_x^2\rangle=N_s$, and likewise for $y$. Averaged over directions, the mean-field rms value is $\sqrt{(0.6115^2+0.1+0.1)/3}=0.437$, against the exact 0.436; this closeness is accidental, since the averaged mean-field value is too low at $U=2.5t$ (0.369 against 0.413) and too high at $4t$ (0.515 against 0.480).

| $U/t$ | orbital gap$/t$ | energy-difference gap$/t$ | exact gap$/t$ |
|---|---|---|---|
| 1.2 | 1.236 | 1.218 | 1.282 |
| 3.0 | 2.146 | 1.710 | 1.594 |

Relative to the exact gap, the orbital gap is 4% low at $1.2t$ and 35% high at $3t$. The energy difference, taken from the lowest solutions found with a few seeds, is 5% low and 7% high; a lower charged solution, if one exists, would reduce it.

The two-cycle appears here too. At $\alpha=1$ the new $n_\uparrow$ depends on the old $n_\downarrow$ alone, and conversely, so the iteration consists of two independent chains. If $(a,b)$ and $(b,a)$ are the two magnetic solutions, $(a,a)$ goes to $(b,b)$ and back. A charge-wave seed with slight noise ends in such a cycle: the densities change by 2.49 in norm after one step and return after two to rounding error. With $\alpha=0.5$ the factors at the saddle are $0.5-0.5(1.36)=-0.18$ for the leading charge error and $0.5+0.5(1.36)=1.18$ for the leading spin error. The charge wave decays, the spin noise grows, and the same seed reaches the magnetic solution in 138 steps.

## Phenalenyl: moments that can be compared

Phenalenyl has seven sites on one sublattice and six on the other. With $N_\uparrow=7$, $N_\downarrow=6$ it has a net moment of 1, and its site moments can be compared directly. Its nonbonding orbital has amplitudes $\pm1/\sqrt6$ on the six $\alpha$ edge sites, with signs such that the amplitudes around every other site cancel. Without interaction the moment is thus $1/6=0.167$ on each $\alpha$ site and zero elsewhere.

| site at $U=1.2t$ | mean field | exact |
|---|---|---|
| $\alpha$ edge (6) | 0.218 | 0.202 |
| $\beta$ edge (3) | −0.063 | −0.043 |
| inner (3) | −0.046 | −0.033 |
| centre (1) | 0.020 | 0.012 |

The mean-field column sums to $6(0.218)-3(0.063)-3(0.046)+0.020=1.00$. The sign pattern is right, but the induced polarisation is too strong: $\sum_i|m_i|$ exceeds the net moment by 0.66 in mean field and by 0.45 exactly.

The orbital gap can be found by hand. Suppose $n_{i\uparrow}+n_{i\downarrow}=1$, so that $F_{\uparrow,\downarrow}=T+U/2\mp\tfrac12U\,{\rm diag}(m)$. Then $\eta(F_\downarrow-U/2)\eta=-(F_\uparrow-U/2)$: the six filled down orbitals mirror the six empty up orbitals, and the assumption reproduces itself. The nonbonding orbital satisfies $T\phi=0$ and lives where $m_i=m_\alpha$ is uniform, so it is an eigenvector of both matrices, with energies $U/2\mp Um_\alpha/2$. As the frontier levels, these give a gap $Um_\alpha=1.2(0.218)t=0.262t$, the computed value.

With $t=2.7$ eV the gaps are 0.71 eV from orbitals, 0.59 eV from mean-field energy differences and 0.58 eV exactly. These are gaps of the model only: the difference between ionisation energy and electron affinity of the free molecule is several eV, and the on-site model omits the longer-range repulsion that an added charge feels. The close agreement of the last two rests on cancellation: the mean-field energy of the neutral system alone is $14.273t-13.993t=0.280t$ too high, more than the whole gap of $0.215t$. One value of $U$ does not show that the cancellation persists.

The convergence law holds as well. Here $\rho=0.425$, and runs with $\alpha=1$, 0.5 and 0.2 take 24, 56 and 152 steps. Their measured factors are 0.420, 0.712 and 0.885, against predictions of 0.425, 0.713 and 0.885.

## Three phenalenyls: metastable solutions

Join three phenalenyls in a row through $\beta$ sites, where the nonbonding orbital vanishes. Seeding each unit with the phenalenyl densities, spins exchanged where needed, selects a pattern. With $N_\uparrow-N_\downarrow=1$ both $+-+$ and $++-$ converge. The second lies $4.8\times10^{-3}t$ higher, about 13 meV, yet its $\rho=0.433$ is practically that of the first, 0.431. Neither the residual nor $\rho$ reveals that a lower solution exists; comparing energies does. "Metastable" here means within collinear states. If spins may tilt out of the common axis, $++-$ is a saddle, and a slightly tilted start relaxes to the energy of $+-+$.

The pattern $+++$, in another spin sector, lies $9.5\times10^{-3}t$ above $+-+$. Turning one neighbour contact parallel costs 4.8 and turning both costs 9.5 in these units, so the contacts are nearly additive.

Of 16 random spin seeds all converged, but only 6 reached the $+-+$ energy; the other 10 stopped at that of $++-$. By reflection $-++$ has the same energy as $++-$, so two of the three patterns are metastable in this collinear sense. The count would fit basins of similar size, though 16 runs cannot establish this. No seed found a lower energy, which supports $+-+$ as the lowest collinear solution in its sector without proving it. The numerical output below lists the main values; the direction-averaged moments, the naphthalene values at $2.5t$ and $4t$, and the tilted-spin run are not part of it.

## Values computed for the example and the checks

```
4-site star, U=2t: exact E(2,2) = -2.340173 t, E(3,1) = -2.340173 t
benzene restricted, U=2.3t: rho = 0.9583, lowest curvature = 0.1848 t
benzene restricted, U=2.5t: rho = 1.0417, lowest curvature = -0.1856 t
naphthalene: U_c = 2.2021 t
  largest moment at 0.95 U_c: 9.8e-10, at 1.05 U_c: 0.2495
naphthalene, U=1.2t: E mean field = -10.68324 t, exact = -10.92052 t
  largest |m_i|: mean field 0.0000, exact 0.0000
  rms staggered moment per site: mean field 0.3162, exact 0.3582
  gap: orbital 1.2361 t, mean-field energy difference 1.2184 t, exact 1.2817 t
naphthalene, U=3.0t: E mean field = -6.50820 t, exact = -7.69232 t
  largest |m_i|: mean field 0.5921, exact 0.0000
  rms staggered moment per site: mean field 0.6115, exact 0.4357
  gap: orbital 2.1459 t, mean-field energy difference 1.7096 t, exact 1.5936 t
  U=3t, zero spin seed: E = -6.18324 t, rho = 1.3623; magnetic: rho = 0.6152
  charge seed, alpha=1: change after 1 step 2.4899, after 2 steps 1.4e-15
  charge seed, alpha=0.5: converged in 138 steps, E = -6.50820 t
phenalenyl, U=1.2t: rho = 0.4250; Jacobian eigenvalues from -0.4250 to 0.4250
  alpha=1.0: 24 steps, factor measured 0.4202, predicted 0.4250
  alpha=0.5: 56 steps, factor measured 0.7116, predicted 0.7125
  alpha=0.2: 152 steps, factor measured 0.8846, predicted 0.8850
  E mean field = -13.99261 t, exact = -14.27250 t
  moment, alpha edge (6 sites): mean field 0.2180, exact 0.2023
  moment, beta edge (3 sites): mean field -0.0632, exact -0.0427
  moment, inner (3 sites): mean field -0.0462, exact -0.0326
  moment, centre (1 sites): mean field 0.0202, exact 0.0123
  sum of |m_i|: mean field 1.6563, exact 1.4518
  gap, orbital: 0.2616 t = 0.706 eV (t = 2.7 eV)
  gap, mean-field energy difference: 0.2173 t = 0.587 eV (t = 2.7 eV)
  gap, exact: 0.2150 t = 0.581 eV (t = 2.7 eV)
chain +-+: E = -42.741680 t, E - E(+-+) = 0.0000 x 1e-3 t, rho = 0.4312
chain ++-: E = -42.736868 t, E - E(+-+) = 4.8121 x 1e-3 t, rho = 0.4327
chain +++: E = -42.732141 t, E - E(+-+) = 9.5390 x 1e-3 t, rho = 0.4341
random spin seeds: 16 of 16 converged, 6 reached E(+-+)
  distinct energies: 2, lowest and highest relative to E(+-+): -0.0000 and 4.8121 x 1e-3 t
```
